**Mixing of m = +8 and m = −8 by threefold and fourfold crystal fields**

An n-fold crystal field can mix the states m = ±8 of a J = 8 multiplet only if n divides 16, so a fourfold field can and a threefold field cannot. For H = −D Jz² + B44 O44, the leading splitting is Δ = 2·16!·(B44/2)⁴/(48·64·48 D³), where D is the axial anisotropy and B44 the fourfold Stevens coefficient. The program asserts the selection rule on random symmetry-averaged matrices, the rank limit of 6 for f electrons, and the degeneracy of the threefold classes under time reversal. It compares the splitting formula with full diagonalization: 8.868 neV against 8.893 neV, with a relative deviation that falls about fourfold when B44 is halved. Removing m = 0 reduces the fourfold splitting to rounding error, which confirms the route 8 → 4 → 0 → −4 → −8. Further assertions cover reversal dynamics, the cancellation of single exchange scattering on the threefold site, and detuning by an axial field and by hyperfine coupling. The output also shows that, for the chosen threefold coefficients, a twofold distortion of 5 µeV along x splits the threefold doublet by 11.6 neV. This value is not general: it depends strongly on the direction of the distortion and on the threefold coefficients, including the sign of B66. The thermal factors and the admixture of the next multiplet are printed as estimates and are not asserted.

## Verification by program

```python
# Result under test: for J = 8 an n-fold crystal field can mix m = +8 and
# m = -8 only if n divides 16. Threefold: never. Fourfold: yes, but through
# the chain 8 -> 4 -> 0 -> -4 -> -8, with lowest-order splitting
#   Delta = 2 * 16! * (B44/2)^4 / (48*64*48*D^3)   for H = -D Jz^2 + B44 O44.
# Symbols: D axial anisotropy; B43, B44, B66 Stevens coefficients; A hyperfine
# constant; g Lande factor; T time reversal. Energies are in meV.
import numpy as np
from math import factorial
from scipy.constants import physical_constants, h, e, k
from scipy.special import lpmv


def spin(j):
    """Return m values, Jz and J+ for angular momentum j (m descending)."""
    m = j - np.arange(int(round(2 * j)) + 1)
    jp = np.diag(np.sqrt(j * (j + 1) - m[1:] * (m[1:] + 1)), 1)
    return m, np.diag(m), jp


J = 8
m, Jz, Jp = spin(J)
Jm = Jp.T
Jx, Jy = (Jp + Jm) / 2, (Jp - Jm) / 2j
power = np.linalg.matrix_power
cube = power(Jp, 3) + power(Jm, 3)
O43 = (Jz @ cube + cube @ Jz) / 4
O44 = (power(Jp, 4) + power(Jm, 4)) / 2
O66 = (power(Jp, 6) + power(Jm, 6)) / 2
up, down = 0, 2 * J              # positions of m = +8 and m = -8


def comm(a, b):
    return a @ b - b @ a


# Tensor rank from the double commutator, and invariance under rotation
for op, rank, fold in ((O43, 4, 3), (O44, 4, 4), (O66, 6, 3)):
    double = sum(comm(c, comm(c, op)) for c in (Jx, Jy, Jz))
    scale = np.abs(op).max()
    assert np.abs(double - rank * (rank + 1) * op).max() < 1e-9 * scale
    phase = np.exp(-2j * np.pi * m / fold)
    rotated = phase[:, None] * op * phase.conj()[None, :]
    assert np.abs(rotated - op).max() < 1e-11 * scale
    assert abs(op[up, down]) < 1e-12 * scale

# Highest rank seen by f electrons, by exact Gauss quadrature
x, w = np.polynomial.legendre.leggauss(30)


def normalized(order, degree):
    p = lpmv(order, degree, x)
    return p / np.sqrt(np.sum(w * p * p))


rank_strength = {}
for rank in range(1, 13):
    values = [0.0]
    for a in range(-3, 4):
        for b in range(-3, 4):
            q = abs(a - b)
            if q <= rank:
                values.append(abs(np.sum(w * normalized(abs(a), 3)
                              * normalized(abs(b), 3) * normalized(q, rank))))
    rank_strength[rank] = max(values)
# Odd ranks vanish by parity, which is a property of the whole integrand
allowed_ranks = [r for r, v in rank_strength.items() if r % 2 == 0 and v > 1e-10]
assert max(allowed_ranks) == 6

# General symmetry test on random Hermitian matrices
rng = np.random.default_rng(4)
X = rng.normal(size=(17, 17)) + 1j * rng.normal(size=(17, 17))
X = (X + X.conj().T) / 2
U = np.zeros((17, 17))
for i in range(17):
    U[16 - i, i] = (-1) ** int(abs(m[i]))
X_even = (X + U @ X.conj() @ U.T) / 2     # part unchanged by time reversal


def average(matrix, fold):
    total = np.zeros_like(matrix)
    for s in range(fold):
        ph = np.exp(-2j * np.pi * m * s / fold)
        total += ph[:, None] * matrix * ph.conj()[None, :]
    return total / fold


direct = {n: abs(average(X_even, n)[up, down]) for n in (1, 2, 3, 4, 6)}
mixing_folds = [n for n, v in direct.items() if v > 1e-10]
assert mixing_folds == [1, 2, 4]

class_up = np.where(np.mod(m, 3) == 2)[0]
class_down = np.where(np.mod(m, 3) == 1)[0]


def class_mismatch(matrix):
    a = np.linalg.eigvalsh(matrix[np.ix_(class_up, class_up)])
    b = np.linalg.eigvalsh(matrix[np.ix_(class_down, class_down)])
    return np.abs(a - b).max()


assert class_mismatch(average(X_even, 3)) < 1e-12
assert class_mismatch(average(X, 3)) > 1e-2      # control: T broken

# Worked example
D, B44, B43, B66 = 0.5, 5e-4, 5e-3, 5e-6
axial = -D * Jz @ Jz
H4 = axial + B44 * O44
H3 = axial + B43 * O43 + B66 * O66


def splitting(matrix):
    ev = np.linalg.eigvalsh(matrix)
    return ev[1] - ev[0]


def formula(b):
    return 2 * factorial(16) * (b / 2) ** 4 / (48 * 64 * 48 * D ** 3)


step_84 = power(Jm, 4)[4, 0]
step_40 = power(Jm, 4)[8, 4]
product = step_84 * step_40 * power(Jm, 4)[12, 8] * power(Jm, 4)[16, 12]
assert abs(product / factorial(16) - 1) < 1e-12
delta4, delta3 = splitting(H4), splitting(H3)
error_full = delta4 / formula(B44) - 1
error_half = splitting(axial + B44 / 2 * O44) / formula(B44 / 2) - 1
assert abs(error_full) < 0.01                    # next order is (B44/D)^2
assert 3.8 < error_full / error_half < 4.2
assert abs(delta3) < 1e-12                      # rounding of 32 meV levels
keep = np.arange(17) != 8
delta_cut = splitting(H4[np.ix_(keep, keep)])
assert abs(delta_cut) < 1e-12                   # route through m = 0 removed

# Reversal of a state prepared in m = +8
mev = 1e-3 * e
frequency = delta4 * mev / h
half_time = 0.5 / frequency


def reversal_probability(matrix, time):
    ev, vec = np.linalg.eigh(matrix)
    ph = np.exp(-2j * np.pi * (ev - ev[0]) * mev * time / h)
    return abs(np.sum(vec[down] * ph * vec[up].conj())) ** 2


p4 = reversal_probability(H4, half_time)
p3 = max(reversal_probability(H3, half_time * s) for s in (0.3, 1.0, 2.7))
assert p4 > 0.99 and p3 < 1e-20

# One exchange scattering event between the threefold partners
psi_up, psi_down = np.zeros(17), np.zeros(17)
psi_up[class_up] = np.linalg.eigh(H3[np.ix_(class_up, class_up)])[1][:, 0]
psi_down[class_down] = np.linalg.eigh(
    H3[np.ix_(class_down, class_down)])[1][:, 0]
terms = psi_down[:, None] * Jm * psi_up[None, :]
largest_term, flip_sum = np.abs(terms).max(), abs(terms.sum())
assert largest_term > 1e-7 and flip_sum < 1e-12
vec4 = np.linalg.eigh(H4)[1]
jz_between = abs(vec4[:, 0] @ Jz @ vec4[:, 1])
assert jz_between > 7.9
weight_up = psi_up[up] ** 2

# Axial field: detuning against tunnelling
L, S = 6, 2
g = 1 + (J * (J + 1) + S * (S + 1) - L * (L + 1)) / (2 * J * (J + 1))
muB = physical_constants['Bohr magneton in eV/T'][0] * 1e3
field = 0.010
detuning = 16 * g * muB * field
state = np.linalg.eigh(H4 + g * muB * field * Jz)[1][:, 0]
minority_field = min(state[up] ** 2, state[down] ** 2)
assert abs(minority_field / (delta4 / (2 * detuning)) ** 2 - 1) < 0.05
equal_field = delta4 / (16 * g * muB)

# Full hyperfine coupling; a 1 microtesla field separates Kramers partners
A = 3e-3
mI, Iz, Ip = spin(3.5)
hyper = A * (np.kron(Jz, Iz) + (np.kron(Jp, Ip.T) + np.kron(Jm, Ip)) / 2)


def hyperfine_minority(matrix):
    full = np.kron(matrix + g * muB * 1e-6 * Jz, np.eye(8)) + hyper
    vec = np.linalg.eigh(full)[1][:, :16].reshape(17, 8, 16)
    weights = np.sum(vec ** 2, axis=1)
    return np.minimum(weights[up], weights[down]).max()


minority4, minority3 = hyperfine_minority(H4), hyperfine_minority(H3)
bias_min = 8 * A
assert abs(minority4 / (delta4 / (2 * bias_min)) ** 2 - 1) < 0.10
assert minority3 < 1e-6

# Twofold distortion of the threefold site
twofold = (Jx @ Jx - Jy @ Jy).real
E2 = 5e-3
delta_distorted = splitting(H3 + E2 * twofold)
linear_ratio = splitting(H3 + 1e-4 * twofold) / splitting(H3 + 5e-5 * twofold)
assert delta_distorted > 1e-9 and abs(linear_ratio - 2) < 0.1

# Thermal excitation and rough admixture of the next multiplet
T_use = 4.2
gap4 = np.linalg.eigvalsh(H4)[2] - np.linalg.eigvalsh(H4)[0]
gap3 = np.linalg.eigvalsh(H3)[2] - np.linalg.eigvalsh(H3)[0]
boltz4 = np.exp(-gap4 * mev / (k * T_use))
boltz3 = np.exp(-gap3 * mev / (k * T_use))
multiplet_gap = 600.0
admixture = (64 * D / multiplet_gap) ** 2

print('Axis folds tested that allow +8/-8 mixing:', mixing_folds)
print('Random-field element <8|H|-8>, threefold: %.1e' % direct[3])
print('Random-field element <8|H|-8>, fourfold: %.3f' % direct[4])
print('Even ranks (k>0) seen by f electrons:', allowed_ranks)
print('D = %.2f meV' % D)
print('B44 = %.2f ueV' % (B44 * 1e3))
print('B43 = %.2f ueV' % (B43 * 1e3))
print('B66 = %.2f neV' % (B66 * 1e6))
print('Classical barrier 64 D = %.1f meV' % (64 * D))
print('<4|J-^4|8> = %.2f' % step_84)
print('<0|J-^4|4> = %.2f' % step_40)
print('Product of four ladder elements = %.5e' % product)
print('Fourfold splitting, formula = %.3f neV' % (formula(B44) * 1e6))
print('Fourfold splitting, diagonalized = %.3f neV' % (delta4 * 1e6))
print('Relative deviation, full B44 = %.3e' % error_full)
print('Relative deviation, half B44 = %.3e' % error_half)
print('Fourfold splitting without m=0 = %.1e neV' % (abs(delta_cut) * 1e6))
print('Threefold splitting (rounding) = %.1e neV' % (abs(delta3) * 1e6))
print('Tunnelling frequency = %.3f MHz' % (frequency / 1e6))
print('Reversal time h/(2 Delta) = %.3f us' % (half_time * 1e6))
print('Fourfold reversal probability then = %.4f' % p4)
print('Threefold reversal probability, largest = %.1e' % p3)
print('Weight of m=8 in threefold ground state = %.4f' % weight_up)
print('Largest single term in <psi-|J-|psi+> = %.2e' % largest_term)
print('Sum of terms in <psi-|J-|psi+> = %.1e' % flip_sum)
print('|<Jz>| between fourfold split states = %.4f' % jz_between)
print('Lande factor g = %.3f' % g)
print('Field where Zeeman detuning equals Delta = %.2f uT' % (equal_field * 1e6))
print('Detuning at %.0f mT = %.2f ueV' % (field * 1e3, detuning * 1e3))
print('Opposite-state weight at that field = %.2e' % minority_field)
print('Hyperfine constant A (rough) = %.1f ueV' % (A * 1e3))
print('Smallest hyperfine detuning 8A = %.1f ueV' % (bias_min * 1e3))
print('Opposite weight with hyperfine, fourfold = %.2e' % minority4)
print('Opposite weight with hyperfine, threefold = %.1e' % minority3)
print('Twofold distortion coefficient = %.1f ueV' % (E2 * 1e3))
print('Distorted threefold splitting = %.4f neV' % (delta_distorted * 1e6))
print('Splitting ratio on doubling small distortion = %.3f' % linear_ratio)
print('First excitation, fourfold = %.3f meV' % gap4)
print('First excitation, threefold = %.3f meV' % gap3)
print('Boltzmann factor at %.1f K, fourfold = %.1e' % (T_use, boltz4))
print('Boltzmann factor at %.1f K, threefold = %.1e' % (T_use, boltz3))
print('Next multiplet gap (rough) = %.0f meV' % multiplet_gap)
print('Next multiplet admixture estimate = %.1e' % admixture)
print('verified')
```

Printed output:

```
Axis folds tested that allow +8/-8 mixing: [1, 2, 4]
Random-field element <8|H|-8>, threefold: 2.1e-15
Random-field element <8|H|-8>, fourfold: 1.034
Even ranks (k>0) seen by f electrons: [2, 4, 6]
D = 0.50 meV
B44 = 0.50 ueV
B43 = 5.00 ueV
B66 = 5.00 neV
Classical barrier 64 D = 32.0 meV
<4|J-^4|8> = 1023.87
<0|J-^4|4> = 4467.48
Product of four ladder elements = 2.09228e+13
Fourfold splitting, formula = 8.868 neV
Fourfold splitting, diagonalized = 8.893 neV
Relative deviation, full B44 = 2.830e-03
Relative deviation, half B44 = 7.060e-04
Fourfold splitting without m=0 = 7.1e-09 neV
Threefold splitting (rounding) = 1.4e-08 neV
Tunnelling frequency = 2.150 MHz
Reversal time h/(2 Delta) = 0.233 us
Fourfold reversal probability then = 0.9999
Threefold reversal probability, largest = 5.3e-26
Weight of m=8 in threefold ground state = 0.9860
Largest single term in <psi-|J-|psi+> = 4.61e-04
Sum of terms in <psi-|J-|psi+> = 1.1e-17
|<Jz>| between fourfold split states = 7.9995
Lande factor g = 1.250
Field where Zeeman detuning equals Delta = 7.68 uT
Detuning at 10 mT = 11.58 ueV
Opposite-state weight at that field = 1.47e-07
Hyperfine constant A (rough) = 3.0 ueV
Smallest hyperfine detuning 8A = 24.0 ueV
Opposite weight with hyperfine, fourfold = 3.44e-08
Opposite weight with hyperfine, threefold = 9.2e-14
Twofold distortion coefficient = 5.0 ueV
Distorted threefold splitting = 11.5534 neV
Splitting ratio on doubling small distortion = 2.013
First excitation, fourfold = 7.490 meV
First excitation, threefold = 7.047 meV
Boltzmann factor at 4.2 K, fourfold = 1.0e-09
Boltzmann factor at 4.2 K, threefold = 3.5e-09
Next multiplet gap (rough) = 600 meV
Next multiplet admixture estimate = 2.8e-03
verified
```
